# Pressure, Relaxation and the Formation Volume of Schottky Defects: verification in Python

```python
"""
Result under test: the Schottky formation volume is
    v_f = d(Delta G)/dP = Omega + v_rel,
Omega = volume of one formula unit, v_rel = volume change of the crystal when
one unit is removed at fixed number of lattice sites. Thus v_rel < 0 (inward
relaxation) still gives v_f > 0 as long as v_rel > -Omega.
For a film under biaxial stress whose free face receives the displaced unit,
    d(Delta G)/d(stress) = -(lambda_x + lambda_y),
lambda_i = cell volume times relaxation strain along i; Omega drops out
to first order in the stress.
Test crystal: ordered binary MX on an fcc lattice, pair repulsion plus
square-root many-body cohesion. Length unit r0, energy unit e0 (model units).
Concentrations: ABO3 with no charge compensation by electrons or holes,
site fractions x_A = x_B = x and x_O, and
    x^2 x_O^3 = K,   3 x_O = 3 x + acceptors/2.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.special import gammaln

# ---------------- model crystal ----------------
REPULSION, P_DECAY, Q_DECAY = 0.07, 11.0, 2.3
UNLIKE_BOND = 1.05                     # hopping of M-X relative to M-M, X-X
CUT_START, CUT_END = 1.45, 1.65        # smooth cutoff between fcc shells


def crystal(n, with_vacancies):
    """n*n*n cubic cells of four sites; optionally remove one M and one X."""
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    cells = np.array([[a, b, c] for a in range(n) for b in range(n)
                      for c in range(n)])
    pos = (cells[:, None, :] + basis[None]).reshape(-1, 3)
    species = np.tile([0, 0, 1, 1], n**3)
    holes = np.zeros((0, 3))
    if with_vacancies:
        distance = np.linalg.norm(pos - n / 2, axis=1)
        distance[species == 0] = np.inf
        removed = [0, int(np.argmin(distance))]
        holes = pos[removed] / n
        pos = np.delete(pos, removed, axis=0)
        species = np.delete(species, removed)
    frac = pos / n
    delta = frac[:, None] - frac[None]
    shift = np.round(delta)
    r = np.linalg.norm(delta - shift, axis=2) * n * np.sqrt(2)
    i, j = np.where(np.triu(r < 1.85, 1))
    bond = np.where(species[i] == species[j], 1.0, UNLIKE_BOND)**2
    return SimpleNamespace(n=n, frac=frac, i=i, j=j, shift=shift[i, j],
                           bond=bond, holes=holes, size=len(frac))


def energy_and_gradient(c, frac, edges):
    d = (frac[c.i] - frac[c.j] - c.shift) * edges
    r = np.sqrt((d**2).sum(axis=1))
    s = np.clip((r - CUT_START) / (CUT_END - CUT_START), 0, 1)
    w = 1 - s**3 * (10 - 15 * s + 6 * s**2)
    dw = -30 * s**2 * (1 - s)**2 / (CUT_END - CUT_START)
    rep = 2 * REPULSION * np.exp(-P_DECAY * (r - 1))
    hop = c.bond * np.exp(-2 * Q_DECAY * (r - 1))
    rho = (np.bincount(c.i, hop * w, c.size)
           + np.bincount(c.j, hop * w, c.size))
    root = np.sqrt(rho)
    energy = (rep * w).sum() - root.sum()
    slope = rep * (dw - P_DECAY * w)
    slope -= (hop * (dw - 2 * Q_DECAY * w)
              * 0.5 * (1 / root[c.i] + 1 / root[c.j]))
    g = (slope / r)[:, None] * d
    grad_frac = np.column_stack([
        np.bincount(c.i, g[:, k], c.size) - np.bincount(c.j, g[:, k], c.size)
        for k in range(3)]) * edges
    return energy, grad_frac, (g * d).sum(axis=0) / edges


def relax(c, start_edges, pressure=0.0, film_stress=0.0, fixed_cell=False):
    """Minimize E + P V - (work of biaxial stress) over atoms and edges."""
    start_edges = np.asarray(start_edges, float)
    start_volume = start_edges.prod()
    edge_scale = start_edges / np.sqrt(c.size)
    atom_scale = 1 / (c.n * np.sqrt(2))
    in_plane = np.array([1.0, 1.0, 0.0])

    def unpack(x):
        return (c.frac + x[3:].reshape(-1, 3) * atom_scale,
                start_edges + x[:3] * edge_scale)

    def objective(x):
        frac, edges = unpack(x)
        e, gf, ge = energy_and_gradient(c, frac, edges)
        volume = edges.prod()
        e += pressure * volume
        e -= film_stress * start_volume * (
            in_plane * (edges / start_edges - 1)).sum()
        ge = ge + pressure * volume / edges
        ge = ge - film_stress * start_volume * in_plane / start_edges
        if fixed_cell:
            ge = np.zeros(3)
        return e, np.concatenate([ge * edge_scale, (gf * atom_scale).ravel()])

    res = minimize(objective, np.zeros(3 + 3 * c.size), jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=3000, maxfun=6000, maxcor=30,
                                ftol=1e-15, gtol=1e-8))
    assert np.abs(res.jac).max() < 1e-4
    frac, edges = unpack(res.x)
    return SimpleNamespace(G=res.fun, edges=edges, V=edges.prod(), frac=frac,
                           edge_gradient=energy_and_gradient(c, frac, edges)[2])


def zero_load_pair(n):
    perfect, defect = crystal(n, False), crystal(n, True)
    first = relax(perfect, np.full(3, n * np.sqrt(2) * 0.98))
    p0 = relax(perfect, first.edges)
    return perfect, defect, p0, relax(defect, p0.edges)


# gradient check by finite differences on a distorted defective crystal
rng = np.random.default_rng(1)
probe = crystal(3, True)
f0 = probe.frac + 0.005 * rng.normal(size=probe.frac.shape)
l0 = np.array([4.15, 4.20, 4.10])
df, dl, h = rng.normal(size=f0.shape), rng.normal(size=3), 1e-6
numeric = (energy_and_gradient(probe, f0 + h * df, l0 + h * dl)[0]
           - energy_and_gradient(probe, f0 - h * df, l0 - h * dl)[0]) / (2 * h)
_, gf, gl = energy_and_gradient(probe, f0, l0)
analytic = (gf * df).sum() + (gl * dl).sum()
assert abs(numeric - analytic) < 1e-5 * max(1, abs(analytic))

# relaxation volumes and convergence with cell size
relaxation_ratio = {}
for n in (3, 4, 5):
    perf, defe, p0, d0 = zero_load_pair(n)
    relaxation_ratio[n] = (d0.V - p0.V) / (2 * p0.V / perf.size)
    if n == 4:
        kept = (perf, defe, p0, d0)
perfect, defect, p0, d0 = kept
omega = 2 * p0.V / perfect.size
v_rel = d0.V - p0.V
size_shift = relaxation_ratio[5] - relaxation_ratio[4]
assert -omega < v_rel < 0
assert abs(size_shift) < 0.03

# do the nearest neighbours of the vacancies really move inward?
near_perfect, near_relaxed = [], []
for hole in defect.holes:
    ideal = defect.frac - hole
    wrap = np.round(ideal)
    ideal = ideal - wrap
    near = np.linalg.norm(ideal, axis=1) * defect.n * np.sqrt(2) < 1.2
    assert near.sum() == 12
    moved = (d0.frac - hole - wrap)[near] * d0.edges
    moved = moved - moved.mean(axis=0)
    near_perfect.append(np.linalg.norm(ideal[near] * p0.edges, axis=1).mean())
    near_relaxed.append(np.linalg.norm(moved, axis=1).mean())
neighbour_shift = np.mean(near_relaxed) / np.mean(near_perfect) - 1
assert neighbour_shift < 0

# pressure derivatives of enthalpies against volumes
unit_share = 2 / perfect.size
step = 0.02
form, reservoir, perfect_volume = [], [], []
for sign in (1, -1):
    a = relax(perfect, p0.edges, pressure=sign * step)
    b = relax(defect, p0.edges, pressure=sign * step)
    form.append(b.G - a.G + unit_share * a.G)
    reservoir.append(b.G - a.G)
    perfect_volume.append(a.V)
slope_schottky = (form[0] - form[1]) / (2 * step)
slope_reservoir = (reservoir[0] - reservoir[1]) / (2 * step)
assert abs(slope_schottky - (omega + v_rel)) < 2e-3 * omega
assert abs(slope_reservoir - v_rel) < 2e-3 * omega
assert slope_schottky > 0 > slope_reservoir

# fixed-cell stress route; 15 % allows for softening by the vacancies
bulk = -p0.V * 2 * step / (perfect_volume[0] - perfect_volume[1])
clamped = relax(defect, p0.edges, fixed_cell=True)
clamped_pressure = -(clamped.edge_gradient * p0.edges).mean() / p0.V
v_from_stress = clamped_pressure * p0.V / bulk
assert abs(v_from_stress / v_rel - 1) < 0.15

# film with a free face: the displaced unit does no first-order work
film = []
for sign in (1, -1):
    a = relax(perfect, p0.edges, film_stress=sign * step)
    b = relax(defect, p0.edges, film_stress=sign * step)
    film.append(b.G - a.G + unit_share * a.G)
slope_film = (film[0] - film[1]) / (2 * step)
lambda_sum = p0.V * (d0.edges / p0.edges - 1)[:2].sum()
assert abs(slope_film + lambda_sum) < 2e-3 * omega
assert slope_film > 0                  # compression lowers Delta G here


# ---------------- concentrations in ABO3 ----------------
def cation_vacancies(log_k, acceptors):
    def mismatch(log_x):
        return (2 * log_x + 3 * np.log(np.exp(log_x) + acceptors / 6) - log_k)
    return np.exp(brentq(mismatch, -200, 0, xtol=1e-13))


def minimum_of_free_energy(g_over_kt, acceptors, units=1e8):
    """Count arrangements directly; n displaced units create n new cells."""
    def log_choose(sites, empty):
        return (gammaln(sites + 1) - gammaln(empty + 1)
                - gammaln(sites - empty + 1))

    def free_energy(log_n):
        n = np.exp(log_n)
        oxygen_empty = 3 * n + acceptors * units / 2
        return (n * g_over_kt - 2 * log_choose(units + n, n)
                - log_choose(3 * (units + n), oxygen_empty))
    best = minimize_scalar(free_energy, bounds=(np.log(10), np.log(1e7)),
                           method="bounded", options=dict(xatol=1e-9))
    n = np.exp(best.x)
    return n / (units + n)


for acceptors in (0.0, 0.01):
    for g in (40.0, 42.0):
        counted = minimum_of_free_energy(g, acceptors)
        assert abs(counted / cation_vacancies(-g, acceptors) - 1) < 3e-3
count_ratio_pure = (minimum_of_free_energy(42, 0)
                    / minimum_of_free_energy(40, 0))
count_ratio_doped = (minimum_of_free_energy(42, 0.01)
                     / minimum_of_free_energy(40, 0.01))
assert abs(count_ratio_pure / np.exp(-2 / 5) - 1) < 3e-3
# the doped limit is approached only as x/x_O goes to zero
assert abs(count_ratio_doped / np.exp(-2 / 2) - 1) < 0.05

# ---------------- worked example, rough BaTiO3 regime ----------------
edge_nm, temperature, pressure_gpa, bulk_gpa = 0.40, 1500.0, 1.0, 150.0
relax_fraction, energy_ev, acceptors = -0.30, 12.0, 1e-3
poisson, expansion, warming, permittivity = 0.30, 1e-5, 1200.0, 130.0
to_ev = 1e9 * 1e-27 / const.e          # GPa nm^3 in eV
kt = const.k * temperature / const.e
cell = edge_nm**3
v_r, v_f = relax_fraction * cell, (1 + relax_fraction) * cell
work_true = pressure_gpa * v_f * to_ev
work_wrong = pressure_gpa * v_r * to_ev
x_pure = [cation_vacancies(-(energy_ev + w) / kt, 0)
          for w in (0, work_true, work_wrong)]
x_doped = [cation_vacancies(-(energy_ev + w) / kt, acceptors)
           for w in (0, work_true)]
assert x_pure[1] < x_pure[0] < x_pure[2]
film_gpa = -1.0
film_work = -film_gpa * (2 / 3) * v_r * to_ev
biaxial = 3 * bulk_gpa * (1 - 2 * poisson) / (1 - poisson)
film_elastic = cell * film_gpa**2 / biaxial * to_ev
compression = -cell * pressure_gpa**2 / (2 * bulk_gpa) * to_ev
thermal = pressure_gpa * cell * 3 * expansion * warming * to_ev
binding = (8 * const.e / (4 * np.pi * const.epsilon_0 * permittivity
                          * edge_nm / 2 * 1e-9))
x_oxygen = x_doped[0] + acceptors / 6
pair_weight = 6 * x_oxygen * np.exp(binding / kt)
bound = pair_weight / (1 + pair_weight)

print("MODEL CRYSTAL MX (256 sites, one MX unit removed)")
print(f"unit volume Omega            {omega:.5f} r0^3")
print(f"relaxation volume v_rel      {v_rel:.5f} r0^3")
print(f"Omega + v_rel                {omega + v_rel:.5f} r0^3")
print(f"d(formation enthalpy)/dP     {slope_schottky:.5f} r0^3")
print(f"same, fixed reservoir        {slope_reservoir:.5f} r0^3")
print(f"mean neighbour shift         {100 * neighbour_shift:.3f} %")
for n in (3, 4, 5):
    print(f"v_rel/Omega, {4 * n**3:3d} sites      {relaxation_ratio[n]:.4f}")
print(f"shift 256 to 500 sites       {size_shift:.4f} Omega")
print(f"bulk modulus                 {bulk:.3f} e0/r0^3")
print(f"clamped-cell pressure        {clamped_pressure:.5f} e0/r0^3")
print(f"v_rel from clamped stress    {v_from_stress:.5f} r0^3")
print(f"film: d(Delta G)/d(stress)   {slope_film:.5f} r0^3")
print(f"film: -(lambda_x+lambda_y)   {-lambda_sum:.5f} r0^3")
print("COUNTING TEST (Delta G raised by 2 kT)")
print(f"vacancy ratio, pure          {count_ratio_pure:.4f}")
print(f"cation vacancy ratio, doped  {count_ratio_doped:.4f}")
print("EXAMPLE (rough BaTiO3 regime)")
print(f"cell edge                    {edge_nm:.2f} nm")
print(f"temperature                  {temperature:.0f} K")
print(f"kT                           {kt:.4f} eV")
print(f"pressure                     {pressure_gpa:.1f} GPa")
print(f"chosen Delta G per set       {energy_ev:.1f} eV")
print(f"Omega                        {cell:.4f} nm^3")
print(f"v_rel (chosen -0.3 Omega)    {v_r:.4f} nm^3")
print(f"v_f                          {v_f:.4f} nm^3")
print(f"P v_f                        {work_true:.4f} eV")
print(f"P v_rel (mistaken work)      {work_wrong:.4f} eV")
print(f"K factor, correct            {np.exp(-work_true / kt):.4f}")
print(f"K factor, mistaken           {np.exp(-work_wrong / kt):.4f}")
print(f"site fraction x at P=0, pure {x_pure[0]:.3e}")
print(f"x factor, correct            {x_pure[1] / x_pure[0]:.4f}")
print(f"x factor, mistaken           {x_pure[2] / x_pure[0]:.4f}")
for fraction in (0.0, -0.6, -1.0, -1.2):
    w = pressure_gpa * (1 + fraction) * cell * to_ev
    print(f"x factor, v_rel={fraction:4.1f} Omega   {np.exp(-w / (5 * kt)):.4f}")
print(f"film stress                  {film_gpa:.1f} GPa")
print(f"film change of Delta G       {film_work:.4f} eV")
print(f"film K factor                {np.exp(-film_work / kt):.4f}")
print("NEGLECTED EFFECTS")
print(f"bulk modulus (rough)         {bulk_gpa:.0f} GPa")
print(f"compression of Omega         {compression:.5f} eV")
print(f"thermal expansion of Omega   {thermal:.5f} eV")
print(f"film unit elastic energy     {film_elastic:.5f} eV")
print(f"acceptors per formula unit   {acceptors:.1e}")
print(f"doped x_O                    {x_oxygen:.3e}")
print(f"doped cation x at P=0        {x_doped[0]:.3e}")
print(f"doped cation x factor        {x_doped[1] / x_doped[0]:.4f}")
print(f"relative permittivity, rough {permittivity:.0f}")
print(f"V_Ti-V_O binding, crude      {binding:.3f} eV")
print(f"bound share of V_Ti, crude   {100 * bound:.2f} %")
print("done: every assertion held")
```

It prints:

```
MODEL CRYSTAL MX (256 sites, one MX unit removed)
unit volume Omega            1.44561 r0^3
relaxation volume v_rel      -0.29891 r0^3
Omega + v_rel                1.14670 r0^3
d(formation enthalpy)/dP     1.14672 r0^3
same, fixed reservoir        -0.29889 r0^3
mean neighbour shift         -0.664 %
v_rel/Omega, 108 sites      -0.2073
v_rel/Omega, 256 sites      -0.2068
v_rel/Omega, 500 sites      -0.2064
shift 256 to 500 sites       0.0003 Omega
bulk modulus                 11.535 e0/r0^3
clamped-cell pressure        -0.01841 e0/r0^3
v_rel from clamped stress    -0.29525 r0^3
film: d(Delta G)/d(stress)   0.15947 r0^3
film: -(lambda_x+lambda_y)   0.15948 r0^3
COUNTING TEST (Delta G raised by 2 kT)
vacancy ratio, pure          0.6703
cation vacancy ratio, doped  0.3739
EXAMPLE (rough BaTiO3 regime)
cell edge                    0.40 nm
temperature                  1500 K
kT                           0.1293 eV
pressure                     1.0 GPa
chosen Delta G per set       12.0 eV
Omega                        0.0640 nm^3
v_rel (chosen -0.3 Omega)    -0.0192 nm^3
v_f                          0.0448 nm^3
P v_f                        0.2796 eV
P v_rel (mistaken work)      -0.1198 eV
K factor, correct            0.1150
K factor, mistaken           2.5272
site fraction x at P=0, pure 8.637e-09
x factor, correct            0.6488
x factor, mistaken           1.2037
x factor, v_rel= 0.0 Omega   0.5390
x factor, v_rel=-0.6 Omega   0.7810
x factor, v_rel=-1.0 Omega   1.0000
x factor, v_rel=-1.2 Omega   1.1316
film stress                  -1.0 GPa
film change of Delta G       -0.0799 eV
film K factor                1.8553
NEGLECTED EFFECTS
bulk modulus (rough)         150 GPa
compression of Omega         -0.00133 eV
thermal expansion of Omega   0.01438 eV
film unit elastic energy     0.00155 eV
acceptors per formula unit   1.0e-03
doped x_O                    1.667e-04
doped cation x at P=0        3.222e-15
doped cation x factor        0.3390
relative permittivity, rough 130
V_Ti-V_O binding, crude      0.443 eV
bound share of V_Ti, crude   2.99 %
done: every assertion held
```
